**Transfer-length analysis with a modified sheet beneath the contacts**

When the sheet resistance beneath long contacts, R_sk, is twice that of the gap, R_sh, standard transfer-length analysis returns twice the true specific contact resistivity ρ_c. At contact length L the factor is 2coth²(L/L_T), where L_T = √(ρ_c/R_sk) is the true transfer length. The program builds a resistor network of the whole two-contact structure, solves Kirchhoff's laws for five gaps and passes the resistances to the standard line fit. It asserts the factor of two for long contacts, the corresponding factors for sheet ratios 0.5, 1 and 3, and the finite-length formula. It also asserts the overprediction for a shortened contact, the recovery of ρ_c and R_sk from the end resistance, and the first-order effect of metal resistance. The output shows a factor of 2.0002 for the 50 µm contact; the small excess over two is within the tolerance set for the finite cell size. Of the neglected effects sized for the example, each taken alone, metal resistance, a 20 nm spill of the altered sheet and gaps 0.1 µm too long give factors between 2.02 and 2.09. Adding the full ballistic resistance of an ideal reservoir gives 2.12, which overestimates the effect in this structure, where the film continues beneath the metal.

## Check in Python

```python
"""
Result under test: if the sheet resistance beneath long contacts is twice that
of the gap, standard transfer-length analysis (uniform sheet, long contacts)
returns twice the true specific contact resistivity. At finite contact length
the factor is 2*coth(L/LT)**2.

Symbols: r_gap, r_under = sheet resistance in the gap and beneath the contacts
(ohm per square); rho = specific contact resistivity (ohm um^2);
L = contact length (um); LT = sqrt(rho/r_under) = true transfer length (um);
rcw = contact resistance times width (ohm um).
The reference data come from a resistor network of the whole structure, solved
by Kirchhoff's laws; the closed formulas are not used in building it.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

WIDTH = 100.0                                    # um
GAPS = np.array([5.0, 10.0, 15.0, 20.0, 25.0])   # um
UM2_PER_CM2 = 1e8


def solve_network(gap, L, r_gap, r_under, rho, dx, metal=0.0, spill=0.0):
    """Return total resistance and end resistance (ohm) of a contact pair.

    metal: sheet resistance of the metal, probed at its outer ends (0 = ideal)
    spill: distance by which the altered sheet extends outside each contact
    """
    nc, ng, ns = (int(round(s / dx)) for s in (L, gap, spill))
    n = 2 * nc + ng
    sheet = np.full(n, r_gap)
    sheet[:nc + ns] = r_under
    sheet[n - nc - ns:] = r_under
    film = np.arange(n)
    left, right = film[:nc], film[n - nc:]
    total = n + (2 * nc if metal > 0 else 0) + 2
    source, drain = total - 2, total - 1
    edges = [(film[:-1], film[1:],
              WIDTH / (dx * 0.5 * (sheet[:-1] + sheet[1:])))]
    g_interface = np.full(nc, WIDTH * dx / rho)
    if metal > 0:
        m_left = n + np.arange(nc)
        m_right = n + nc + np.arange(nc)
        g_metal = WIDTH / (metal * dx)
        for m in (m_left, m_right):
            edges.append((m[:-1], m[1:], np.full(nc - 1, g_metal)))
        edges.append((m_left[:1], np.array([source]), np.array([2 * g_metal])))
        edges.append((m_right[-1:], np.array([drain]), np.array([2 * g_metal])))
    else:
        m_left, m_right = np.full(nc, source), np.full(nc, drain)
    edges.append((left, m_left, g_interface))
    edges.append((right, m_right, g_interface))
    a, b, g = (np.concatenate(part) for part in zip(*edges))
    rows = np.concatenate([a, b, a, b])
    cols = np.concatenate([a, b, b, a])
    vals = np.concatenate([g, g, -g, -g])
    lap = coo_matrix((vals, (rows, cols)), shape=(total, total)).tocsc()
    rhs = -lap[:-2, source].toarray().ravel()
    v = np.concatenate([spsolve(lap[:-2, :-2], rhs), [1.0, 0.0]])
    current = -(lap @ v)[drain]
    return 1.0 / current, (1.0 - v[0]) / current


def measure(L, r_gap, r_under, rho, dx=0.02, gap_error=0.0, **extra):
    return np.array([solve_network(d + gap_error, L, r_gap, r_under, rho,
                                   dx, **extra)[0] for d in GAPS])


def standard_analysis(resistances):
    """Line fit, then uniform-sheet, long-contact formulas."""
    slope, intercept = np.polyfit(GAPS, resistances, 1)
    r_fit = slope * WIDTH
    rcw = 0.5 * intercept * WIDTH
    lt_app = rcw / r_fit
    return r_fit, rcw, lt_app, r_fit * lt_app**2


def uniform_sheet_rcw(L, r, rho):
    return np.sqrt(r * rho) / np.tanh(L * np.sqrt(r / rho))


# Example: recessed contact to an AlGaN/GaN electron gas, rough typical values
density_gap = 1.0e13       # cm^-2
density_under = 0.5e13     # cm^-2
mobility = 1600.0          # cm^2/Vs
rho_cm2 = 1.0e-5           # ohm cm^2
L_long = 50.0              # um
r_gap = 1 / (const.e * density_gap * mobility)
r_under = 1 / (const.e * density_under * mobility)
rho = rho_cm2 * UM2_PER_CM2
LT = np.sqrt(rho / r_under)

# Main result, long contacts
data = measure(L_long, r_gap, r_under, rho)
r_fit, rcw, lt_app, rho_app = standard_analysis(data)
factor = rho_app / rho
assert abs(r_fit / r_gap - 1) < 1e-6
assert abs(rcw / np.sqrt(r_under * rho) - 1) < 3e-4
assert abs(lt_app / LT - 2) < 1e-3
assert abs(factor - 2) < 1e-3      # grid error is of order (dx/LT)^2

# Controls: other ratios of the two sheet resistances
controls = {}
for k in (0.5, 1.0, 3.0):
    controls[k] = standard_analysis(
        measure(L_long, r_gap, k * r_gap, rho))[3] / rho
    assert abs(controls[k] / k - 1) < 1e-3

# Finite contact length: long-contact formula and full coth formula
finite = []
for L in (0.3, 1.0, 2.0, 5.0):
    fit = standard_analysis(measure(L, r_gap, r_under, rho, dx=0.01))
    naive = fit[3] / rho
    full = brentq(lambda p: uniform_sheet_rcw(L, fit[0], p) - fit[1],
                  1e-2 * rho, 1e2 * rho) / rho
    assert abs(naive / (2 / np.tanh(L / LT)**2) - 1) < 5e-4
    finite.append((L, naive, full))
full_factors = [row[2] for row in finite]
assert 1 < full_factors[0] and np.all(np.diff(full_factors) > 0)
assert full_factors[-1] < 2
L_small = finite[0][0]
initial_rise = (r_under - r_gap) * L_small**2 / (3 * rho)
assert abs((full_factors[0] - 1) / initial_rise - 1) < 0.02

# Consequence: wrong parameters used to predict a scaled contact
L_scaled = 0.2
rcw_scaled = standard_analysis(
    measure(L_scaled, r_gap, r_under, rho, dx=0.01))[1]
rcw_predicted = uniform_sheet_rcw(L_scaled, r_fit, rho_app)
overprediction = rcw_predicted / rcw_scaled
assert abs(overprediction / (1 + 1 / np.cosh(L_scaled / LT)) - 1) < 1e-3

# Cure: end resistance on a moderately short contact
L_end = 2.0
rc_end = standard_analysis(
    measure(L_end, r_gap, r_under, rho, dx=0.01))[1] / WIDTH
r_end = solve_network(10.0, L_end, r_gap, r_under, rho, 0.01)[1]
LT_found = L_end / np.arccosh(rc_end / r_end)
rho_found = rc_end * WIDTH * LT_found * np.tanh(L_end / LT_found)
r_under_found = rho_found / LT_found**2
assert abs(LT_found / LT - 1) < 1e-3
assert abs(rho_found / rho - 1) < 1e-3
assert abs(r_under_found / r_under - 1) < 2e-3

# Neglected effects, each as the factor it would give in place of 2
metal_sheet = 0.1          # ohm per square
with_metal = standard_analysis(
    measure(L_long, r_gap, r_under, rho, metal=metal_sheet))
metal_extra = with_metal[1] - rcw
assert abs(metal_extra / (metal_sheet * (L_long - 1.5 * LT)) - 1) < 0.02
spill = 0.02               # um
with_spill = standard_analysis(
    measure(L_long, r_gap, r_under, rho, spill=spill))
gap_error = 0.1            # um
with_gap_error = standard_analysis(
    measure(L_long, r_gap, r_under, rho, gap_error=gap_error))

hot_T, mobility_exponent = 450.0, 1.8
hot_scale = (hot_T / 300.0)**mobility_exponent
hot = standard_analysis(
    measure(L_long, hot_scale * r_gap, hot_scale * r_under, rho))
assert abs(hot[3] / rho - 2) < 2e-3

# Ballistic resistance of a degenerate two-dimensional gas between ideal
# reservoirs, half per contact; an overestimate for this structure, where the
# film continues beneath the metal
kf_gap = np.sqrt(2 * np.pi * density_gap * 1e4)
kf_under = np.sqrt(2 * np.pi * density_under * 1e4)
ballistic = 0.5 * const.h / (2 * const.e**2) * np.pi / kf_gap * 1e6
mass = 0.2 * const.m_e
mean_cos = quad(lambda t: np.cos(t) / (2 * np.pi), -np.pi / 2, np.pi / 2)[0]
flux_conductance = (const.e**2 * mass / (np.pi * const.hbar**2)
                    * const.hbar * kf_gap / mass * mean_cos)
assert abs(0.5e6 / flux_conductance / ballistic - 1) < 1e-8
factor_ballistic = (rcw + ballistic)**2 / r_fit / rho
mean_free_path = const.hbar * kf_under * mobility * 1e-4 / const.e
fermi_mev = (const.hbar * kf_under)**2 / (2 * mass) / const.e * 1e3
thermal_mev = const.k * 300 / const.e * 1e3
test_current_ma = 1.0
contact_mv = rcw / WIDTH * test_current_ma

print(f"Electron density in gap: {density_gap:.2e} cm^-2")
print(f"Electron density under contact: {density_under:.2e} cm^-2")
print(f"Mobility: {mobility:.0f} cm2/Vs")
print(f"Contact length, width: {L_long:.0f}, {WIDTH:.0f} um")
print(f"Sheet resistance in gap: {r_gap:.1f} ohm/sq")
print(f"Sheet resistance under contact: {r_under:.1f} ohm/sq")
print(f"True contact resistivity: {rho_cm2:.3e} ohm cm2")
print(f"True transfer length: {LT:.3f} um")
print(f"L/LT of long contact: {L_long / LT:.1f}")
for d, r in zip(GAPS, data):
    print(f"Network resistance, gap {d:.0f} um: {r:.2f} ohm")
print(f"Fitted slope: {r_fit / WIDTH:.4f} ohm/um")
print(f"Fitted intercept: {2 * rcw / WIDTH:.3f} ohm")
print(f"Contact resistance x width: {rcw:.1f} ohm um")
print(f"Same: {rcw / 1000:.3f} ohm mm")
print(f"Apparent transfer length: {lt_app:.3f} um")
print(f"Apparent contact resistivity: {rho_app / UM2_PER_CM2:.3e} ohm cm2")
print(f"Overestimate factor: {factor:.4f}")
for k, value in controls.items():
    print(f"Control, sheet ratio {k:.1f}: factor {value:.4f}")
for L, naive, full in finite:
    print(f"L={L:.1f} um: long formula {naive:.3f}, coth kept {full:.3f}")
print(f"Scaled contact length: {L_scaled:.1f} um")
print(f"Scaled contact, true Rc x W: {rcw_scaled:.0f} ohm um")
print(f"Scaled contact, predicted Rc x W: {rcw_predicted:.0f} ohm um")
print(f"Overprediction ratio: {overprediction:.3f}")
print(f"End test, contact length: {L_end:.1f} um")
print(f"End test, Rc: {rc_end:.3f} ohm; RE: {r_end:.3f} ohm")
print(f"End test, LT found: {LT_found:.3f} um")
print(f"End test, rho found: {rho_found / UM2_PER_CM2:.3e} ohm cm2")
print(f"End test, sheet under contact: {r_under_found:.1f} ohm/sq")
print(f"Metal {metal_sheet:.1f} ohm/sq: adds {metal_extra:.2f} ohm um")
print(f"Factor with metal resistance: {with_metal[3] / rho:.3f}")
print(f"Factor with {spill * 1000:.0f} nm spill: {with_spill[3] / rho:.3f}")
print(f"Factor, gaps {gap_error:.1f} um too long: "
      f"{with_gap_error[3] / rho:.3f}")
print(f"Ballistic resistance per ideal reservoir: {ballistic:.1f} ohm um")
print(f"Factor with ideal-reservoir addition: {factor_ballistic:.3f}")
print(f"Assumed mobility law: T^-{mobility_exponent:.1f}")
print(f"Factor at {hot_T:.0f} K: {hot[3] / rho:.4f}")
print(f"Mean free path under contact: {mean_free_path * 1e9:.0f} nm")
print(f"Mean free path / LT: {mean_free_path * 1e6 / LT:.3f}")
print(f"Effective mass: {mass / const.m_e:.2f} electron masses")
print(f"Fermi energy under contact: {fermi_mev:.0f} meV")
print(f"Thermal energy at 300 K: {thermal_mev:.1f} meV")
print(f"Contact voltage at {test_current_ma:.0f} mA: {contact_mv:.1f} mV")
print("success")
```

Printed output:

```
Electron density in gap: 1.00e+13 cm^-2
Electron density under contact: 5.00e+12 cm^-2
Mobility: 1600 cm2/Vs
Contact length, width: 50, 100 um
Sheet resistance in gap: 390.1 ohm/sq
Sheet resistance under contact: 780.2 ohm/sq
True contact resistivity: 1.000e-05 ohm cm2
True transfer length: 1.132 um
L/LT of long contact: 44.2
Network resistance, gap 5 um: 37.17 ohm
Network resistance, gap 10 um: 56.68 ohm
Network resistance, gap 15 um: 76.18 ohm
Network resistance, gap 20 um: 95.69 ohm
Network resistance, gap 25 um: 115.19 ohm
Fitted slope: 3.9009 ohm/um
Fitted intercept: 17.666 ohm
Contact resistance x width: 883.3 ohm um
Same: 0.883 ohm mm
Apparent transfer length: 2.264 um
Apparent contact resistivity: 2.000e-05 ohm cm2
Overestimate factor: 2.0002
Control, sheet ratio 0.5: factor 0.5000
Control, sheet ratio 1.0: factor 1.0000
Control, sheet ratio 3.0: factor 3.0004
L=0.3 um: long formula 29.826, coth kept 1.012
L=1.0 um: long formula 3.989, coth kept 1.120
L=2.0 um: long formula 2.248, coth kept 1.388
L=5.0 um: long formula 2.001, coth kept 1.915
Scaled contact length: 0.2 um
Scaled contact, true Rc x W: 5052 ohm um
Scaled contact, predicted Rc x W: 10027 ohm um
Overprediction ratio: 1.985
End test, contact length: 2.0 um
End test, Rc: 9.365 ohm; RE: 3.110 ohm
End test, LT found: 1.132 um
End test, rho found: 1.000e-05 ohm cm2
End test, sheet under contact: 780.2 ohm/sq
Metal 0.1 ohm/sq: adds 4.83 ohm um
Factor with metal resistance: 2.022
Factor with 20 nm spill: 2.036
Factor, gaps 0.1 um too long: 2.089
Ballistic resistance per ideal reservoir: 25.6 ohm um
Factor with ideal-reservoir addition: 2.118
Assumed mobility law: T^-1.8
Factor at 450 K: 2.0003
Mean free path under contact: 59 nm
Mean free path / LT: 0.052
Effective mass: 0.20 electron masses
Fermi energy under contact: 60 meV
Thermal energy at 300 K: 25.9 meV
Contact voltage at 1 mA: 8.8 mV
success
```
